# Boundary Phases and Fermion Signs in Exact Diagonalization of Hubbard Rings: test program

```python
# Result under test: on a Hubbard ring of L >= 3 sites, with creation operators
# in rising site order for each spin (all up operators left of all down ones),
# hops inside the chain have element -t, and hops between sites L-1 and 0 have
# element -t*(-1)**(N-1), N being the number of electrons of the hopping spin.
# Symbols: t hopping (eV), U on-site repulsion (eV), h one-electron matrix (eV),
# n_up and n_dn electron numbers; bit i of an integer is the occupation of site i.
# "Unsigned" means the faulty program that leaves out all fermion signs.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from pyscf import fci


def strings(L, N):
    return [s for s in range(1 << L) if s.bit_count() == N]


def ring_hopping(L, N, t, signed=True):
    """One-spin ring matrix from the boundary-sign rule."""
    basis = strings(L, N)
    index = {s: k for k, s in enumerate(basis)}
    edge = -1 if (signed and N % 2 == 0) else 1
    T = np.zeros((len(basis), len(basis)))
    for col, s in enumerate(basis):
        for i in range(L):
            j = (i + 1) % L
            if (s >> i & 1) != (s >> j & 1):
                new = s ^ (1 << i) ^ (1 << j)
                T[index[new], col] += -t * (edge if j == 0 else 1)
    return T


def counted_hopping(L, N, h, signed=True):
    """One-spin matrix for any h, sign from electrons between the two sites."""
    basis = strings(L, N)
    index = {s: k for k, s in enumerate(basis)}
    T = np.zeros((len(basis), len(basis)))
    for col, s in enumerate(basis):
        for i in range(L):
            if not s >> i & 1:
                continue
            T[col, col] += h[i, i]
            for j in range(L):
                if s >> j & 1 or h[j, i] == 0:
                    continue
                lo, hi = min(i, j), max(i, j)
                between = (s & ((1 << hi) - (1 << (lo + 1)))).bit_count()
                sign = (-1) ** between if signed else 1
                T[index[s ^ (1 << i) ^ (1 << j)], col] += sign * h[j, i]
    return T


def join_spins(L, n_up, n_dn, T_up, T_dn, U, V=None):
    """Kronecker sum plus interaction; V couples site charges 1 - n_i."""
    diagonal = []
    for a in strings(L, n_up):
        for b in strings(L, n_dn):
            e = U * (a & b).bit_count()
            if V is not None:
                q = np.array([1 - (a >> i & 1) - (b >> i & 1) for i in range(L)])
                e += 0.5 * q @ V @ q
            diagonal.append(e)
    return (np.kron(T_up, np.eye(len(T_dn))) + np.kron(np.eye(len(T_up)), T_dn)
            + np.diag(diagonal))


def ring_matrix(L, n_up, n_dn, t, U, signed=True):
    return join_spins(L, n_up, n_dn, ring_hopping(L, n_up, t, signed),
                      ring_hopping(L, n_dn, t, signed), U)


def general_matrix(L, n_up, n_dn, h, U, signed=True, V=None):
    return join_spins(L, n_up, n_dn, counted_hopping(L, n_up, h, signed),
                      counted_hopping(L, n_dn, h, signed), U, V)


def ring_h(L, t):
    h = np.zeros((L, L))
    for i in range(L):
        h[i, (i + 1) % L] = h[(i + 1) % L, i] = -t
    return h


def annihilators(L):
    """Fermion matrices, mode order site0 up, site0 down, site1 up, ..."""
    a = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    z = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    one = sp.identity(2, format="csr")
    result = []
    for m in range(2 * L):
        op = sp.identity(1, format="csr")
        for k in range(2 * L):
            op = sp.kron(op, z if k < m else (a if k == m else one), format="csr")
        result.append(op)
    return result


def operator_hamiltonian(L, c, h, U):
    H = sp.csr_matrix(c[0].shape)
    for i in range(L):
        n_u = c[2 * i].T @ c[2 * i]
        n_d = c[2 * i + 1].T @ c[2 * i + 1]
        H = H + U * (n_u @ n_d)
        for j in range(L):
            if h[i, j] != 0:
                for spin in (0, 1):
                    H = H + h[i, j] * (c[2 * i + spin].T @ c[2 * j + spin])
    return H.tocsr()


def ordered_basis(L, c, n_up, n_dn):
    """Columns made by applying the ordered creation operators to the vacuum."""
    create = [op.T.tocsr() for op in c]
    columns = []
    for a in strings(L, n_up):
        for b in strings(L, n_dn):
            modes = [2 * i for i in range(L) if a >> i & 1]
            modes += [2 * i + 1 for i in range(L) if b >> i & 1]
            v = np.zeros(c[0].shape[0])
            v[0] = 1.0
            for m in reversed(modes):
                v = create[m] @ v
            columns.append(v)
    return np.array(columns).T


t, U, L = 0.05, 0.6, 6
rng = np.random.default_rng(7)

# Element-by-element test against operators, all sectors, and the closed loop.
worst, sectors = 0.0, 0
for size in (3, 4, 5):
    c = annihilators(size)
    for p, q in itertools.product(range(2 * size), repeat=2):
        mixed = c[p] @ c[q].T + c[q].T @ c[p]
        if p == q:
            mixed = mixed - sp.identity(c[0].shape[0])
        assert abs(mixed).sum() < 1e-12
        assert abs(c[p] @ c[q] + c[q] @ c[p]).sum() < 1e-12
    h_any = rng.normal(size=(size, size))
    h_any = h_any + h_any.T
    H_ring = operator_hamiltonian(size, c, ring_h(size, t), U)
    H_any = operator_hamiltonian(size, c, h_any, U)
    for n_up, n_dn in itertools.product(range(size + 1), repeat=2):
        B = ordered_basis(size, c, n_up, n_dn)
        block = B.T @ (H_ring @ B)
        error = np.abs(block - ring_matrix(size, n_up, n_dn, t, U)).max()
        assert error < 1e-12
        other = B.T @ (H_any @ B)
        assert np.allclose(other, general_matrix(size, n_up, n_dn, h_any, U),
                           atol=1e-11)
        worst, sectors = max(worst, error), sectors + 1
        if n_dn == 0 and 1 <= n_up < size:
            index = {s: k for k, s in enumerate(strings(size, n_up))}
            moves = [(k, k + 1) for k in range(n_up - 1, size - 1)]
            moves += [(k, k + 1) for k in range(n_up - 2, -1, -1)]
            moves += [(size - 1, 0)]
            start = s = (1 << n_up) - 1
            product = 1.0
            for i, j in moves:
                new = s ^ (1 << i) ^ (1 << j)
                product *= block[index[new], index[s]] / (-t)
                s = new
            assert s == start and len(moves) == size
            assert abs(product - (-1) ** (n_up - 1)) < 1e-10

# Free electrons: sums of band energies, periodic or shifted wave numbers.
for size in range(3, 8):
    for N in range(1, size):
        for signed in (True, False):
            shift = 0 if signed else (N - 1) % 2
            band = [-2 * t * np.cos((2 * m + shift) * np.pi / size)
                    for m in range(size)]
            sums = sorted(sum(x) for x in itertools.combinations(band, N))
            found = np.linalg.eigvalsh(ring_hopping(size, N, t, signed))
            assert np.allclose(found, sums, atol=1e-11)

# Without flux through the ring, leaving out the signs can never raise the
# lowest energy when t > 0.
for trial in range(12):
    h_dis = ring_h(5, t) + np.diag(rng.normal(scale=0.2, size=5))
    U_any = rng.normal()
    n_up, n_dn = (2, 2) if trial % 2 else (3, 2)
    low = [np.linalg.eigvalsh(general_matrix(5, n_up, n_dn, h_dis, U_any, s))[0]
           for s in (True, False)]
    assert low[1] <= low[0] + 1e-11

# Independent full-CI program.
eri = np.zeros((L,) * 4)
for i in range(L):
    eri[i, i, i, i] = U
for n_up, n_dn in ((2, 2), (3, 2)):
    e_fci = fci.direct_spin1.kernel(ring_h(L, t), eri, L, (n_up, n_dn))[0]
    e_own = np.linalg.eigvalsh(ring_matrix(L, n_up, n_dn, t, U))[0]
    assert abs(e_fci - e_own) < 1e-7

# Spin multiplets and particle-hole symmetry.
levels = {s: np.linalg.eigvalsh(ring_matrix(L, *s, t, U)) for s in
          ((2, 0), (1, 1), (2, 1), (2, 2), (3, 2), (3, 3), (4, 1), (5, 0), (4, 3))}


def farthest(small, large):
    return max(np.abs(large - e).min() for e in small)


for small, large in (((2, 0), (1, 1)), ((5, 0), (4, 1)), ((4, 1), (3, 2))):
    assert farthest(levels[small], levels[large]) < 1e-10
false_pair = np.linalg.eigvalsh(ring_matrix(L, 2, 0, t, U, False))[0]
miss = np.abs(levels[(1, 1)] - false_pair).min()
assert miss > 1e-3
assert abs(levels[(4, 3)][0] - levels[(3, 2)][0] - U) < 1e-10

print(f"operator test: {sectors} sectors, largest element error {worst:.1e} eV")
print(f"ring: L = {L} sites, t = {t} eV, U = {U} eV")
for old, new in (((1, 5), (0, 1)), ((1, 3, 5), (0, 1, 3))):
    N = len(old)
    s_old, s_new = sum(1 << i for i in old), sum(1 << i for i in new)
    basis = strings(L, N)
    x = ring_hopping(L, N, t)[basis.index(s_new), basis.index(s_old)]
    print(f"N = {N}: sites {old} = {s_old:06b} -> {new} = {s_new:06b}: {x:+.3f} eV")
print(f"two parallel electrons: signed {levels[(2, 0)][0]:.5f} eV, "
      f"unsigned {false_pair:.5f} eV")
print(f"lowest (1,1) level {levels[(1, 1)][0]:.5f} eV; "
      f"unsigned pair misses nearest (1,1) level by {miss:.5f} eV")
print("lowest energies (eV): n_up n_dn dimension signed unsigned difference")
for s in ((2, 1), (2, 2), (3, 2), (3, 3), (4, 1), (5, 0)):
    e = levels[s][0]
    f = np.linalg.eigvalsh(ring_matrix(L, *s, t, U, False))[0]
    assert f <= e + 1e-11
    print(f"  {s[0]} {s[1]} {len(levels[s]):4d} {e:.5f} {f:.5f} {e - f:.5f}")

# Main case: one missing electron, and the effects the model leaves out.
main = levels[(3, 2)]
E0 = main[0]
same = int(np.sum(main - E0 < 1e-9))
print(f"(3,2) ground level: {same} states, next level {main[same] - E0:.5f} eV above")
side = 0.77
area = 1.5 * np.sqrt(3) * side**2
field = const.h / (2 * const.e) / (area * 1e-18)
print(f"side {side} nm, area {area:.3f} nm2, half-flux-quantum field {field:.0f} T")

eps = (11.7 + 3.9) / 2
angle = 2 * np.pi * np.arange(L) / L
xy = side * np.column_stack([np.cos(angle), np.sin(angle)])
dist = np.linalg.norm(xy[:, None] - xy[None], axis=2)
V = np.zeros((L, L))
off = dist > 1e-9
V[off] = const.e / (4 * np.pi * const.epsilon_0 * eps * dist[off] * 1e-9)
print(f"mean relative permittivity {eps:.2f}, neighbour Coulomb energy {V[0, 1]:.4f} eV")


def report(label, h, constant=0.0, V=None):
    pair = [np.linalg.eigvalsh(general_matrix(L, 3, 2, h, U, s, V))[0] + constant
            for s in (True, False)]
    print(f"{label}: E = {pair[0]:.5f} eV, shift {pair[0] - E0:+.5f} eV, "
          f"sign error {pair[0] - pair[1]:.5f} eV")
    return pair[0]


report("with intersite Coulomb", ring_h(L, t), V=V)
t2 = 0.005
h2 = ring_h(L, t)
for i in range(L):
    h2[i, (i + 2) % L] = h2[(i + 2) % L, i] = -t2
report(f"with second-neighbour hopping {t2} eV", h2)
offset = 0.05
h3 = ring_h(L, t)
h3[0, 0] = offset
report(f"with missing charge on one site favoured by {offset} eV", h3, constant=-offset)

# Relaxation: distortion x on site 0 costs E_rel*x^2 and gains 2*E_rel*x*(1-n_0).
E_rel = 0.2
best = (np.inf, 0.0)
for x in np.linspace(0, 1, 51):
    h4 = ring_h(L, t)
    h4[0, 0] = 2 * E_rel * x
    e = np.linalg.eigvalsh(general_matrix(L, 3, 2, h4, U))[0]
    best = min(best, (e - 2 * E_rel * x + E_rel * x**2, x))
x = best[1]
h4 = ring_h(L, t)
h4[0, 0] = 2 * E_rel * x
vector = np.linalg.eigh(general_matrix(L, 3, 2, h4, U))[1][:, 0]
n0 = np.array([(a & 1) + (b & 1) for a in strings(L, 3) for b in strings(L, 2)])
hole = 1 - np.sum(n0 * vector**2)
assert abs(hole - x) < 0.03
print(f"relaxation energy {E_rel} eV: best grid point x = {x:.2f}, "
      f"missing charge on that site {hole:.3f} e")
E_trap = report("with one-site relaxation", h4, -2 * E_rel * x + E_rel * x**2)
E_even = E0 - E_rel / L
print(f"uniform relaxation: E = {E_even:.5f} eV; "
      f"one-site minus uniform {E_trap - E_even:+.5f} eV")

kT = const.k * 300 / const.e
all5 = np.concatenate([levels[s] for s in ((3, 2), (4, 1), (5, 0))])
weights = np.exp(-(all5 - E0) / kT)
share = weights[all5 - E0 < 1e-9].sum() / weights.sum()
print(f"300 K: kT = {kT:.5f} eV, ground-level population in the bare Hubbard ring {share:.4f}")
gap = levels[(4, 3)][0] + levels[(3, 2)][0] - 2 * levels[(3, 3)][0]
print(f"charge gap of the bare neutral Hubbard ring {gap:.4f} eV; rough silicon gap {1.12} eV")
density = 1e12
neighbours = np.pi * side**2 * density * 1e-14
print(f"random defects at {density:.0e} cm-2: {neighbours:.4f} neighbours "
      f"expected within {side} nm")
print("tests ok")
```

Printed output:

```
operator test: 77 sectors, largest element error 0.0e+00 eV
ring: L = 6 sites, t = 0.05 eV, U = 0.6 eV
N = 2: sites (1, 5) = 100010 -> (0, 1) = 000011: +0.050 eV
N = 3: sites (1, 3, 5) = 101010 -> (0, 1, 3) = 001011: -0.050 eV
two parallel electrons: signed -0.15000 eV, unsigned -0.17321 eV
lowest (1,1) level -0.17801 eV; unsigned pair misses nearest (1,1) level by 0.00481 eV
lowest energies (eV): n_up n_dn dimension signed unsigned difference
  2 1   90 -0.20000 -0.21496 0.01496
  2 2  225 -0.19931 -0.21160 0.01229
  3 2  300 -0.14684 -0.15518 0.00834
  3 3  400 -0.06999 -0.06999 0.00000
  4 1   90 -0.11902 -0.13243 0.01342
  5 0    6 -0.10000 -0.10000 0.00000
(3,2) ground level: 2 states, next level 0.01439 eV above
side 0.77 nm, area 1.540 nm2, half-flux-quantum field 1342 T
mean relative permittivity 7.80, neighbour Coulomb energy 0.2398 eV
with intersite Coulomb: E = -0.17976 eV, shift -0.03291 eV, sign error 0.01285 eV
with second-neighbour hopping 0.005 eV: E = -0.15096 eV, shift -0.00412 eV, sign error 0.01894 eV
with missing charge on one site favoured by 0.05 eV: E = -0.16179 eV, shift -0.01495 eV, sign error 0.00627 eV
relaxation energy 0.2 eV: best grid point x = 0.96, missing charge on that site 0.967 e
with one-site relaxation: E = -0.26008 eV, shift -0.11324 eV, sign error 0.00020 eV
uniform relaxation: E = -0.18018 eV; one-site minus uniform -0.07991 eV
300 K: kT = 0.02585 eV, ground-level population in the bare Hubbard ring 0.2522
charge gap of the bare neutral Hubbard ring 0.4463 eV; rough silicon gap 1.12 eV
random defects at 1e+12 cm-2: 0.0186 neighbours expected within 0.77 nm
tests ok
```
